# Phase-Free Six-Band Silicon Hole Velocities from Kramers-Doublet Traces: test program

```python
"""Six-band silicon hole velocities from traces over Kramers doublets.

Result under test: v_n = Tr(P_n dH/dk) / (2 hbar) = (dE_n/dk) / hbar,
where H is the hole Hamiltonian (sign-reversed valence Hamiltonian),
P_n the projector on the n-th doubly degenerate level, E_n its energy.
Energies are in eV, wave vectors k in 1/nm, slopes dE/dk in eV nm.
Basis: orbitals X, Y, Z times spin up, down. Doublets are ordered by hole
energy: heavy (HH), light (LH), split-off (SO).
"""
import numpy as np
from scipy import constants as const

KINETIC = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
HBAR_EVS = const.hbar / const.e
TO_VELOCITY = 1e-14 / HBAR_EVS          # eV nm -> 10^7 cm/s
GAMMA = (4.3, 0.34, 1.45)               # rough Luttinger parameters of Si
DELTA = 0.044                           # rough spin-orbit splitting, eV
TEMPERATURE = 300.0
KT = const.k * TEMPERATURE / const.e
NAMES = ("HH", "LH", "SO")
I2, I3, I6 = np.eye(2), np.eye(3), np.eye(6)
SIGMA = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
LEVI = np.zeros((3, 3, 3))
for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    LEVI[a, b, c], LEVI[a, c, b] = 1, -1
L_SIGMA = sum(np.kron(-1j * LEVI[a], SIGMA[a]) for a in range(3))


def orbital_coefficients(gamma):
    return gamma[0] + 4*gamma[1], gamma[0] - 2*gamma[1], 6*gamma[2]


def add_spin(matrix):
    full = np.einsum("...ab,st->...asbt", matrix, I2)
    return full.reshape(matrix.shape[:-2] + (6, 6))


def hole_h(k, split=DELTA, gamma=GAMMA):
    k = np.asarray(k, float)
    A, B, C = orbital_coefficients(gamma)
    diagonal = B*np.sum(k**2, -1)[..., None] + (A - B - C)*k**2
    orbital = C*k[..., :, None]*k[..., None, :] + diagonal[..., :, None]*I3
    return add_spin(KINETIC*orbital) + split/3*(I6 - L_SIGMA)


def hole_dh(k, gamma=GAMMA):
    """Analytic dH/dk_i; index i stands before the two matrix indices."""
    k = np.asarray(k, float)
    A, B, C = orbital_coefficients(gamma)
    mixed = (I3[:, :, None]*k[..., None, None, :]
             + k[..., None, :, None]*I3[:, None, :])
    diagonal = 2*k[..., :, None]*(B + (A - B - C)*I3)
    return add_spin(KINETIC*(C*mixed + diagonal[..., :, None]*I3))


def doublet_traces(h, dh):
    """Pair energies and half traces of dH over each pair of levels."""
    e, vec = np.linalg.eigh(h)
    moved = dh @ vec[..., None, :, :]
    diag = np.sum(vec.conj()[..., None, :, :]*moved, axis=-2).real
    pairs = diag.reshape(diag.shape[:-1] + (-1, 2)).mean(-1)
    energy = e.reshape(e.shape[:-1] + (-1, 2)).mean(-1)
    return energy, np.swapaxes(pairs, -1, -2)


def pair_energies(h):
    return np.linalg.eigvalsh(h).reshape(-1, 2).mean(1)


def central(function, k, step):
    return np.stack([(function(k + step*I3[i]) - function(k - step*I3[i]))
                     / (2*step) for i in range(3)], axis=-1)


def six_energy(k):
    return pair_energies(hole_h(k))


# Limits of the Hamiltonian that are known in closed form.
rng = np.random.default_rng(7)
g1, g2, g3 = GAMMA
for _ in range(10):
    n = rng.normal(size=3)
    q = 1e-3*n/np.linalg.norm(n)
    x, y, z = q**2
    root = np.sqrt(4*g2**2*(x+y+z)**2 + 12*(g3**2-g2**2)*(x*y+y*z+z*x))
    warped = KINETIC*(g1*(x+y+z) + np.array([-1, 1])*root)
    assert np.allclose(six_energy(q)[:2], warped, rtol=2e-4, atol=0)
q = 0.9
light, so = KINETIC*(g1+2*g2)*q*q, DELTA + KINETIC*g1*q*q
mix = 2*np.sqrt(2)*g2*KINETIC*q*q
half = (light-so)/2
root = np.hypot(half, mix)
dlight, dso = 2*KINETIC*(g1+2*g2)*q, 2*KINETIC*g1*q
droot = (half*(dlight-dso)/2 + mix*2*mix/q)/root
closed = [2*KINETIC*(g1-2*g2)*q, (dlight+dso)/2-droot, (dlight+dso)/2+droot]
axis_k = np.array([q, 0, 0])
axis_e, axis_s = doublet_traces(hole_h(axis_k), hole_dh(axis_k))
axis_order = np.argsort([KINETIC*(g1-2*g2)*q*q, (light+so)/2-root,
                         (light+so)/2+root])
assert np.allclose(axis_s[:, 0], np.array(closed)[axis_order], atol=1e-12)

# Degeneracy and velocities at many wave vectors.
time_reversal = np.kron(I3, SIGMA[1])
worst_split, worst_scan = 0.0, 0.0
for _ in range(200):
    n = rng.normal(size=3)
    k = rng.uniform(0.1, 2.0)*n/np.linalg.norm(n)
    h = hole_h(k)
    assert np.allclose(time_reversal @ h.conj() @ time_reversal, h, atol=1e-13)
    levels = np.linalg.eigvalsh(h)
    worst_split = max(worst_split, np.max(levels[1::2] - levels[::2]))
    trace_slope = doublet_traces(h, hole_dh(k))[1]
    s = 1e-3*np.linalg.norm(k)
    numeric = (4*central(six_energy, k, s) - central(six_energy, k, 2*s))/3
    worst_scan = max(worst_scan, np.max(abs(numeric - trace_slope)))
assert worst_split < 1e-12
assert worst_scan < 1e-7

# Worked wave vector.
k0 = np.array([0.6, 0.3, 0.2])
h0, dh0 = hole_h(k0), hole_dh(k0)
energy0, slope0 = doublet_traces(h0, dh0)
velocity0 = slope0*TO_VELOCITY
speed0 = np.linalg.norm(velocity0, axis=1)
angle0 = np.degrees(np.arccos(velocity0 @ k0/speed0/np.linalg.norm(k0)))
numeric0 = central(six_energy, k0, 1e-4)*TO_VELOCITY
assert np.allclose(numeric0, velocity0, atol=1e-6)
steps = (1e-1, 1e-2, 1e-3, 1e-5, 1e-8)
errors = [np.max(abs(central(six_energy, k0, s) - slope0)) for s in steps]
assert abs(errors[1]/errors[2] - 100) < 5
assert errors[4] > 10*errors[3]


def relative_error(k, step):
    exact = doublet_traces(hole_h(k), hole_dh(k))[1][:2]
    return np.max(np.linalg.norm(central(six_energy, k, step)[:2] - exact,
                                 axis=1)/np.linalg.norm(exact, axis=1))


far_error, near_error = relative_error(k0, 2e-3), relative_error(k0/100, 2e-3)
assert near_error > 100*far_error
assert np.allclose(hole_dh(np.zeros(3)), 0)


# Projector derivative, vanishing trace term, and arbitrary frames.
def frames(k):
    vec = np.linalg.eigh(hole_h(k))[1]
    return [vec[:, 2*j:2*j+2] for j in range(3)]


def projector(frame):
    return frame @ frame.conj().T


def random_rotation():
    return np.linalg.qr(rng.normal(size=(2, 2))+1j*rng.normal(size=(2, 2)))[0]


P = [projector(f) for f in frames(k0)]
frame_rates, projector_rates = [], []
for s in (1e-3, 1e-4):
    plus, minus = frames(k0 + s*I3[0])[0], frames(k0 - s*I3[0])[0]
    raw = (plus @ random_rotation() - minus @ random_rotation())/(2*s)
    dP = (projector(plus) - projector(minus))/(2*s)
    frame_rates.append(np.linalg.norm(raw))
    projector_rates.append(np.linalg.norm(dP))
formula = sum((P[m] @ dh0[0] @ P[0] + P[0] @ dh0[0] @ P[m])
              / (energy0[0] - energy0[m]) for m in (1, 2))
assert np.allclose(dP, formula, atol=1e-5)
assert abs(np.trace(h0 @ dP)) < 1e-6
assert np.linalg.norm(P[0] @ dP @ P[0]) < 1e-5
assert frame_rates[1] > 2*frame_rates[0]


# Velocity block with inversion, and with a k-linear term that breaks it.
def block_spread(h, dh):
    vec = np.linalg.eigh(h)[1]
    return max(np.ptp(np.linalg.eigvalsh(vec[:, 2*j:2*j+2].conj().T
               @ dh[i] @ vec[:, 2*j:2*j+2])) for i in range(3) for j in range(3))


BETA = 0.005
SPIN = np.array([np.kron(I3, s) for s in SIGMA])


def broken_h(k):
    return hole_h(k) + BETA*np.einsum("i,iab->ab", k, SPIN)


clean_spread = block_spread(h0, dh0)
broken_spread = block_spread(broken_h(k0), dh0 + BETA*SPIN)
broken_levels = np.linalg.eigvalsh(broken_h(k0))
broken_split = broken_levels[1::2] - broken_levels[::2]
broken_slope = doublet_traces(broken_h(k0), dh0 + BETA*SPIN)[1]
broken_fd = central(lambda k: pair_energies(broken_h(k)), k0, 1e-4)
broken_error = np.max(abs(broken_slope - broken_fd))
assert clean_spread < 1e-12 and broken_spread > 1e-3
assert broken_error < 1e-6

# Remote bands kept explicitly: 9 orbitals times spin.
REMOTE = (3.4, 4.2, 8.5)     # rough energies of Gamma15, Gamma2', Gamma12', eV
A, B, C = orbital_coefficients(GAMMA)
part_15 = B + 1
part_12 = (A + 1 - C + part_15)/3
part_2 = C - part_15 + part_12
Q = np.sqrt(part_15*KINETIC*REMOTE[0])
PK = np.sqrt(part_2*KINETIC*REMOTE[1])
R = np.sqrt(2*part_12*KINETIC*REMOTE[2])


def remote_h(k, lowering=0.0, split=DELTA):
    m = np.zeros((9, 9))
    for a in range(3):
        for b in range(3):
            if a != b:
                m[a, 3+b] = Q*k[3-a-b]
        m[a, 6] = PK*k[a]
        phase = 2*np.pi*a/3
        m[a, 7:] = R*k[a]*np.array([np.cos(phase), np.sin(phase)])
    m = m + m.T + KINETIC*np.dot(k, k)*np.eye(9)
    gaps = np.repeat(REMOTE, (3, 1, 2)) - lowering
    m[range(3, 9), range(3, 9)] += gaps
    h = np.kron(m, I2).astype(complex)
    h[:6, :6] -= split/3*(I6 - L_SIGMA)
    return h


def remote_slopes(k, lowering=0.0):
    # A unit-step central difference is exact for a quadratic matrix.
    dh = np.array([(remote_h(k+e, lowering) - remote_h(k-e, lowering))/2
                   for e in I3])
    return -doublet_traces(remote_h(k, lowering), dh)[1][:3][::-1]


def folding_error(k):
    full = -pair_energies(remote_h(k, split=0.0))[:3][::-1]
    return full - pair_energies(hole_h(k, split=0.0))


unit = k0/np.linalg.norm(k0)
quartic = folding_error(0.1*unit)/folding_error(0.05*unit)
assert np.all(abs(quartic - 16) < 0.3)


def percent_change(new, old):
    return 100*np.linalg.norm(new-old, axis=1)/np.linalg.norm(old, axis=1)


remote0 = remote_slopes(k0)
LOWERING = 0.1
remote_change = percent_change(remote0, slope0)
thermal_change = percent_change(remote_slopes(k0, LOWERING), remote0)
gamma_new = (g1, g2, 1.05*g3)
gamma_slope = doublet_traces(hole_h(k0, gamma=gamma_new),
                             hole_dh(k0, gamma_new))[1]
gamma_change = percent_change(gamma_slope, slope0)


# Boltzmann averages over all three doublets on a Cartesian grid.
def thermal_averages(spacing, kmax=8.0):
    points = (np.arange(round(kmax/spacing)) + 0.5)*spacing
    total = virial = square = tail = 0.0
    for x in points:
        y, z = np.meshgrid(points, points, indexing="ij")
        k = np.stack([np.full(y.size, x), y.ravel(), z.ravel()], -1)
        e, slope = doublet_traces(hole_h(k), hole_dh(k))
        weight = np.exp(-e/KT)
        total += weight.sum()
        virial += np.sum(weight*np.einsum("pni,pi->pn", slope, k))
        square += np.sum(weight*np.sum(slope**2, -1))
        tail += weight[np.linalg.norm(k, axis=1) > 2].sum()
    mean_square = square/total
    mass = 3*KT*2*KINETIC/mean_square
    return virial/total, mass, np.sqrt(mean_square)*TO_VELOCITY, tail/total


coarse, fine = thermal_averages(0.25), thermal_averages(0.2)
assert abs(fine[0]/(3*KT) - 1) < 1e-3
assert abs(fine[1]/coarse[1] - 1) < 0.01
MOBILITY = 450.0            # rough room-temperature value, cm^2/(V s)
tau = MOBILITY*1e-4*fine[1]*const.m_e/const.e
broadening = HBAR_EVS/tau


def row(values, digits=4):
    return " ".join(f"{v:.{digits}f}" for v in values)


print("Luttinger parameters (rough Si):", *GAMMA)
print(f"spin-orbit splitting: {1e3*DELTA:.1f} meV")
print(f"hbar^2/(2 m0): {KINETIC:.6f} eV nm^2")
print(f"orbital coefficients A, B, C: {row((A, B, C), 2)}")
print(f"temperature, kT: {TEMPERATURE:.0f} K, {1e3*KT:.2f} meV")
print(f"k: {row(k0, 1)} 1/nm; |k| = {np.linalg.norm(k0):.4f} 1/nm")
for j, name in enumerate(NAMES):
    print(f"{name} energy: {1e3*energy0[j]:.3f} meV")
    print(f"{name} half traces of dH/dk: {row(slope0[j], 6)} eV nm")
    print(f"{name} trace velocity: {row(velocity0[j], 5)} 10^7 cm/s")
    print(f"{name} difference velocity: {row(numeric0[j], 5)} 10^7 cm/s")
    print(f"{name} speed: {speed0[j]:.4f} 10^7 cm/s; "
          f"angle to k: {angle0[j]:.2f} deg")
print(f"largest pair splitting, 200 k points: {worst_split:.1e} eV")
print(f"largest slope error, 200 k points: {worst_scan:.1e} eV nm")
for s, error in zip(steps, errors):
    print(f"step {s:.0e} 1/nm: largest slope error {error:.2e} eV nm")
print(f"relative error, step 0.002 1/nm, at k: {far_error:.2e}")
print(f"relative error, same step, at k/100: {near_error:.2e}")
print(f"HH frame quotients, steps 1e-3, 1e-4: {row(frame_rates, 1)} nm")
print(f"HH projector quotients, same steps: {row(projector_rates, 5)} nm")
print(f"velocity block spread with inversion: {clean_spread:.1e} eV nm")
print(f"inversion-breaking coefficient: {BETA:.3f} eV nm")
print(f"broken-inversion pair splittings: {row(1e3*broken_split, 3)} meV")
print(f"broken-inversion block spread: {broken_spread:.5f} eV nm")
print(f"broken-inversion mean-slope error: {broken_error:.1e} eV nm")
print("remote levels (rough):", *REMOTE, "eV")
print(f"18-band velocity change HH LH SO: {row(remote_change, 2)} %")
print(f"remote gaps lowered by {LOWERING:.1f} eV: {row(thermal_change, 2)} %")
print(f"gamma3 raised by 5 %: {row(gamma_change, 2)} %")
print(f"thermal <hbar k.v>/(3 kT): {fine[0]/(3*KT):.6f}")
print(f"thermal rms speed: {fine[2]:.3f} 10^7 cm/s")
print(f"conductivity mass: {fine[1]:.3f} m0")
print(f"thermal fraction with |k| > 2 1/nm: {100*fine[3]:.1f} %")
print(f"rough mobility: {MOBILITY:.0f} cm2/Vs; time: {1e15*tau:.0f} fs")
print(f"collision broadening hbar/tau: {1e3*broadening:.2f} meV")
print(f"gaps LH-HH, SO-LH at k: {row(1e3*np.diff(energy0), 2)} meV")
print("verified")
```

Output:

```
Luttinger parameters (rough Si): 4.3 0.34 1.45
spin-orbit splitting: 44.0 meV
hbar^2/(2 m0): 0.038100 eV nm^2
orbital coefficients A, B, C: 5.66 3.62 8.70
temperature, kT: 300 K, 25.85 meV
k: 0.6 0.3 0.2 1/nm; |k| = 0.7000 1/nm
HH energy: 29.902 meV
HH half traces of dH/dk: 0.101300 -0.039643 0.010648 eV nm
HH trace velocity: 1.53902 -0.60228 0.16177 10^7 cm/s
HH difference velocity: 1.53902 -0.60228 0.16177 10^7 cm/s
HH speed: 1.6606 10^7 cm/s; angle to k: 48.18 deg
LH energy: 70.991 meV
LH half traces of dH/dk: 0.162181 0.055304 -0.032081 eV nm
LH trace velocity: 2.46396 0.84022 -0.48739 10^7 cm/s
LH difference velocity: 2.46396 0.84022 -0.48739 10^7 cm/s
LH speed: 2.6485 10^7 cm/s; angle to k: 28.26 deg
SO energy: 183.936 meV
SO half traces of dH/dk: 0.326305 0.279231 0.218028 eV nm
SO trace velocity: 4.95744 4.24227 3.31243 10^7 cm/s
SO difference velocity: 4.95744 4.24227 3.31243 10^7 cm/s
SO speed: 7.3175 10^7 cm/s; angle to k: 16.57 deg
largest pair splitting, 200 k points: 1.3e-15 eV
largest slope error, 200 k points: 4.0e-09 eV nm
step 1e-01 1/nm: largest slope error 6.35e-03 eV nm
step 1e-02 1/nm: largest slope error 6.49e-05 eV nm
step 1e-03 1/nm: largest slope error 6.49e-07 eV nm
step 1e-05 1/nm: largest slope error 6.60e-11 eV nm
step 1e-08 1/nm: largest slope error 5.05e-09 eV nm
relative error, step 0.002 1/nm, at k: 1.52e-05
relative error, same step, at k/100: 7.36e-02
HH frame quotients, steps 1e-3, 1e-4: 996.4 3607.6 nm
HH projector quotients, same steps: 1.23256 1.23256 nm
velocity block spread with inversion: 2.8e-16 eV nm
inversion-breaking coefficient: 0.005 eV nm
broken-inversion pair splittings: 6.873 6.547 6.568 meV
broken-inversion block spread: 0.01662 eV nm
broken-inversion mean-slope error: 6.5e-09 eV nm
remote levels (rough): 3.4 4.2 8.5 eV
18-band velocity change HH LH SO: 2.77 5.56 9.98 %
remote gaps lowered by 0.1 eV: 3.27 3.67 2.69 %
gamma3 raised by 5 %: 9.60 4.11 3.10 %
thermal <hbar k.v>/(3 kT): 1.000000
thermal rms speed: 1.975 10^7 cm/s
conductivity mass: 0.350 m0
thermal fraction with |k| > 2 1/nm: 7.9 %
rough mobility: 450 cm2/Vs; time: 90 fs
collision broadening hbar/tau: 7.35 meV
gaps LH-HH, SO-LH at k: 41.09 112.95 meV
verified
```
